\section*{Why aluminium-rich AlGaN emits mainly light polarised along c}

\section{A choice of dipole}

Anyone computing how much light leaves an ultraviolet emitter must first decide which way the emitting dipoles point. In a nitride layer grown along the hexagonal axis $c$, take a flat $c$-plane surface to air and a refractive index of 2.4, and ignore surface reflection inside the escape cone. A dipole in the plane then sends 6.5\,\% of its power through that surface, and a dipole along $c$ sends 0.60\,\%. The choice changes the answer elevenfold.

Of these two, the in-plane dipole is the better choice for GaN. For thick, relaxed AlGaN rich in aluminium it is the dipole along $c$. The reason is the order of the valence states, which is set by the sign of one energy, the crystal-field splitting. Strain and confinement can reverse that sign, so composition alone does not settle the choice.

\section{The model at the zone centre}

The top of the valence band of a wurtzite crystal is built from three $p$-like orbitals $X,Y,Z$, with $z\parallel c$, each with two spin states. Let $\Delta$ be the energy of $X,Y$ above $Z$ without spin--orbit coupling, and let $S>0$ be the spin--orbit splitting. With $\mathbf L$ in units of $\hbar$,
\begin{equation}
H=\Delta L_z^2+\frac{S}{3}\,\mathbf L\cdot\boldsymbol\sigma .
\end{equation}
The operator $L_z^2$ is 1 on $X,Y$ and 0 on $Z$, so the first term is the crystal field, with the energy of $Z$ as zero. A negative $\Delta$ raises $Z$ relative to $X,Y$; nothing is said about its absolute energy. The spin--orbit constant is taken to be isotropic.

Let $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. Then
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\end{equation}
Use the states $|m,\uparrow\rangle$ and $|m,\downarrow\rangle$, where $m=\pm1$ are combinations of $X,Y$ and $m=0$ is $Z$. The state $|1,\uparrow\rangle$ can be neither raised in $m$ nor raised in spin, so it stands alone. With its time-reversed partner it forms the pair $\Gamma_9$:
\begin{equation}
E_9=\Delta+\frac S3 .
\end{equation}
The state $|1,\downarrow\rangle$ has $L_z\sigma_z=-1$ and couples to $|0,\uparrow\rangle$. Since $L_+|0\rangle=\sqrt2\,|1\rangle$, the block is
\begin{equation}
\begin{pmatrix}\Delta-S/3&g\\ g&0\end{pmatrix}
=a+a\tau_z+g\tau_x,\qquad
a=\frac{\Delta-S/3}{2},\quad g=\frac{\sqrt2\,S}{3},
\end{equation}
with $\tau_x,\tau_z$ the Pauli matrices of this two-state space. Because $(a\tau_z+g\tau_x)^2=a^2+g^2$, the energies are
\begin{equation}
E_{7\pm}=a\pm R,\qquad R=\sqrt{a^2+\tfrac{2}{9}S^2}.
\end{equation}
The time-reversed block gives the same energies, so each $\Gamma_7$ level is also a pair.

\section{Which state is on top}

The state $E_{7+}$ lies above $E_{7-}$, so its rival is $E_9$. Their difference is
\begin{equation}
E_9-E_{7+}=b-R,\qquad b=\Delta+\frac S3-a=\frac{\Delta+S}{2}.
\end{equation}
Writing out $R^2$ gives
\begin{equation}
R^2=\frac14\left(\Delta^2-\frac{2\Delta S}{3}+\frac{S^2}{9}+\frac{8S^2}{9}\right)
=\frac14\left(\Delta^2-\frac{2\Delta S}{3}+S^2\right),
\end{equation}
and therefore
\begin{equation}
b^2-R^2=\frac14\left(2\Delta S+\frac{2\Delta S}{3}\right)=\frac{2\Delta S}{3}.
\end{equation}
If $b>0$, the sign of $b-R$ is the sign of $\Delta$. If $b\le0$, then $\Delta\le -S$ and $b-R<0$, which again agrees with the sign of $\Delta$. Thus $\Gamma_9$ is on top for $\Delta>0$ and $\Gamma_7$ for $\Delta<0$.

The projector on the upper $\Gamma_7$ state is $\frac12[1+(a\tau_z+g\tau_x)/R]$. Its lower diagonal element is the weight of $Z$:
\begin{equation}
w=\frac12\left(1-\frac aR\right).
\end{equation}
At $\Delta=0$ we have $a=-S/6$ and $R=S/2$, hence $w=2/3$. As $\Delta$ falls, $a/R$ falls and $w$ grows. The $Z$ weight of the highest state is therefore 0 for $\Delta>0$ and above $2/3$ for $\Delta<0$. It jumps because two levels cross.

For $\Delta$ negative and much larger than $S$ in size, $|a|/R\simeq1-g^2/(2a^2)$, so
\begin{equation}
1-w\simeq\frac{g^2}{4a^2}=\frac{2S^2}{9(\Delta-S/3)^2}.
\end{equation}
Spin--orbit coupling then leaves only a small part of $X,Y$ in the top state. In the opposite limit, $\Delta\gg S$, $b+R\simeq\Delta$ and $E_9-E_{7+}\simeq 2S/3$: the two highest pairs are both made of $X,Y$, and $Z$ lies far below.

\section{From orbital to polarisation}

Let the conduction state be $s$-like. By parity in each coordinate, $\langle s|x|X\rangle$ is allowed while $\langle s|x|Y\rangle$ and $\langle s|x|Z\rangle$ vanish, and likewise for $y$ and $z$. So $Z$ emits with the electric field $\mathbf E\parallel c$, and $X,Y$ emit with $\mathbf E\perp c$. Take the three allowed elements as equal. After summing over electron spin, a valence pair with $Z$ weight $w$ gives
\begin{equation}
I_\parallel\propto w,\qquad I_\perp\propto\frac{1-w}{2}
\end{equation}
for the $c$ axis and for one in-plane axis; the factor $1/2$ shares $1-w$ equally between $x$ and $y$. Light leaving sideways along $y$ contains $\mathbf E\parallel z$ and $\mathbf E\parallel x$. Its degree of polarisation is
\begin{equation}
\rho=\frac{I_\parallel-I_\perp}{I_\parallel+I_\perp}
=\frac{2w-(1-w)}{2w+(1-w)}=\frac{3w-1}{1+w}.
\end{equation}
This is $-1$ for $w=0$, zero for $w=1/3$ and $+1$ for $w=1$.

\section{Why temperature does not change the sign}

Several valence levels hold holes at finite temperature. Holes collect at high electron energy, so a non-degenerate hole gas occupies a level $E$ in proportion to $e^{\beta E}$, with $\beta=1/k_BT$. Let $Q=\operatorname{Tr}e^{\beta H}$. Since $1-L_z^2$ projects on $Z$, the mean $Z$ weight is
\begin{equation}
\bar w=1-\langle L_z^2\rangle=1-\frac1\beta\frac{\partial\ln Q}{\partial\Delta}.
\end{equation}

To find how $\bar w$ depends on $\Delta$, write $A=L_z^2$ and use perturbation theory: $E_n'=A_{nn}$ and $E_n''=2\sum_{m\ne n}|A_{mn}|^2/(E_n-E_m)$, where primes are derivatives with respect to $\Delta$. Differentiating $Q=\sum_n e^{\beta E_n}$ twice and pairing the terms $(n,m)$ and $(m,n)$ gives
\begin{equation}
(\ln Q)''=\beta^2\operatorname{Var}(A_{nn})
+\frac{\beta}{Q}\sum_{n\ne m}|A_{mn}|^2\,
\frac{e^{\beta E_n}-e^{\beta E_m}}{E_n-E_m}.
\end{equation}
The variance is taken with the thermal weights. Each fraction is positive because the exponential increases; for degenerate levels it takes its limit $\beta e^{\beta E_n}$. Both terms could vanish together only if $A$ were a multiple of the identity, which it is not. Hence $\bar w$ falls strictly as $\Delta$ rises.

At $\Delta=0$ the model is invariant under joint rotations of orbital and spin. Then $\langle L_x^2\rangle=\langle L_y^2\rangle=\langle L_z^2\rangle$, and their sum is $L(L+1)=2$, so $\langle L_z^2\rangle=2/3$, $\bar w=1/3$ and $\rho=0$. Within this model, therefore, $\rho>0$ for $\Delta<0$ and $\rho<0$ for $\Delta>0$ at every finite temperature. Temperature changes the size of $\rho$, not its sign.

\section{A model alloy}

Take rough, rounded values in the regime of GaN and AlN: $S=20$ meV, and a linear change of $\Delta$ with aluminium fraction $x$,
\begin{equation}
\Delta(x)=(10-210x)\ \text{meV}.
\end{equation}
It vanishes at $x=10/210=0.048$. Levels below are in meV, and $\rho$ is for 300 K, where $k_BT=25.85$ meV.

\begin{center}
\begin{tabular}{rrrrrr}
$x$ & $\Delta$ & $E_9$ & $E_{7+}$ & $E_{7-}$ & $\rho$\\
0.0 & 10 & 16.7 & 11.2 & $-7.9$ & $-0.19$\\
0.2 & $-32$ & $-25.3$ & 2.2 & $-40.8$ & 0.54\\
0.5 & $-95$ & $-88.3$ & 0.9 & $-102.5$ & 0.94\\
0.8 & $-158$ & $-151.3$ & 0.5 & $-165.2$ & 0.99
\end{tabular}
\end{center}

At $x=0.8$, $a=(-158-6.67)/2=-82.33$ meV and $R=82.87$ meV. The top state has $w=\frac12(1+82.33/82.87)=0.997$ and lies 152 meV (0.152 eV) above $\Gamma_9$. This is nearly six times $k_BT$, so few holes reach the $X,Y$ states. The mean weight is $\bar w=0.9923$, which gives $\rho=0.99$ and $I_\parallel/I_\perp\approx260$.

At the GaN end the top state has no $Z$ part, yet $\rho$ is only $-0.19$ at 300 K. The $\Gamma_7$ pairs lie just 5.43 and 24.57 meV below the top, with $Z$ weights 0.413 and 0.587. Their Boltzmann factors are 0.811 and 0.387, so
\begin{equation}
\bar w=\frac{0.811\times0.413+0.387\times0.587}{1+0.811+0.387}=0.256 .
\end{equation}
This is not far below the unpolarised value $1/3$. At 10 K the same levels give $\rho=-0.997$. The contrast between the two materials is thus one of sign and, at room temperature, also of strength.

\section{Holes away from the zone centre}

Carriers have finite wave vector $\mathbf k$. A simple rotationally covariant kinetic term is
\begin{equation}
H_{\mathbf k}=H-\frac{\hbar^2}{2m_0}\left[\frac{k^2}{m_h}
+\left(\frac1{m_l}-\frac1{m_h}\right)\mathbf k\mathbf k^{T}\right],
\end{equation}
where $\mathbf k\mathbf k^T$ acts on $(X,Y,Z)$. An orbital pointing along $\mathbf k$ has the light mass $m_l$, and the two across it have the heavy mass $m_h$, in units of $m_0$. Optical transitions conserve $\mathbf k$, so with non-degenerate carriers each is weighted by $e^{-\beta[E_c(\mathbf k)-E_n(\mathbf k)]}$, where $E_c$ is the conduction energy. For an isotropic $E_c$ the sum over $\mathbf k$ restores rotational symmetry at $\Delta=0$, and the convexity argument applies to the whole sum. The sign rule survives in a bulk layer with these isotropic terms. Real wurtzite bands are not exactly isotropic, and their anisotropy can move the zero of $\rho$ at 300 K a few meV away from $\Delta=0$.

With $m_l=0.25$, $m_h=3$ and electron mass 0.30, also rough values, the sum at 300 K gives $\rho=-0.18$ at the GaN end and 0.987 at $x=0.8$. The zone-centre values were $-0.19$ and 0.992, so this mixing is a small correction here. Doubling the $\mathbf k$ mesh leaves the second value unchanged to the printed precision.

\section{Where the negative sign comes from}

The sign of $\Delta$ in AlN is an input above. Part of it can be related to the shape of the cell. To first order, strain changes the splitting by
\begin{equation}
\delta\Delta=D_3\varepsilon_{zz}+D_4(\varepsilon_{xx}+\varepsilon_{yy}).
\end{equation}
Take $D_3=8$ eV and $D_4=-4$ eV, rough values whose signs say that shortening the crystal along $c$ raises $Z$ relative to $X,Y$. With $\varepsilon_{xx}=\varepsilon_{yy}$ this becomes $8\,\text{eV}\times(\varepsilon_{zz}-\varepsilon_{xx})$, which depends only on the axial ratio $c/a$. That ratio is smaller in AlN than in GaN. With the model inputs 1.600 for AlN and 1.626 for GaN,
\begin{equation}
\delta\Delta\approx 8\,\text{eV}\times\ln\frac{1.600}{1.626}=-129\ \text{meV}.
\end{equation}
The assumed total change is $-210$ meV. The flatter cell of AlN thus accounts for the direction of the change and a good part of its size. The estimate treats the chemical change as a pure strain, and it does not explain the remainder.

\section{Strain and confinement}

A layer grown without relaxation on AlN is compressed in the plane. Its upper surface is free, so $C_{33}\varepsilon_{zz}+2C_{13}\varepsilon_{xx}=0$. With $C_{13}/C_{33}=0.25$, $\varepsilon_{zz}=-0.5\,\varepsilon_{xx}$ and
\begin{equation}
\delta\Delta=(-4-8)\,\text{eV}\times\varepsilon_{xx}=-12\,\text{eV}\times\varepsilon_{xx}.
\end{equation}
Compression has $\varepsilon_{xx}<0$ and so favours $X,Y$. For model lattice constants of 0.319 nm (GaN) and 0.311 nm (AlN), interpolated linearly, the layer with $x=0.8$ has $\varepsilon_{xx}=-0.51\,\%$. Then $\Delta=-158+61=-97$ meV and $\rho=0.95$ at 300 K. At $x=0.5$ the strain is $-1.27\,\%$, $\Delta=-95+152=57$ meV and $\rho=-0.79$. The switch moves from $x=0.05$ to $x=0.61$.

A narrow well along $c$ acts in the same direction. There $Z$ has the light mass and is pushed down more than $X,Y$. For hard walls a distance $d$ apart,
\begin{equation}
\delta\Delta=\frac{\hbar^2\pi^2}{2m_0d^2}\left(\frac1{m_l}-\frac1{m_h}\right),
\end{equation}
which is 153 meV for $d=3$ nm. At $x=0.8$ without strain it cancels the crystal field at $d=2.95$ nm. As a test, the well was diagonalised on a grid: the top state had no $Z$ part at a width 3\,\% smaller, and more than $2/3$ at a width 3\,\% larger. Walls of finite height, equal for all three orbitals, give a smaller shift at the same width: each state spreads into the walls, which lowers its wave number $q$ in the well below $\pi/d$, and the light $Z$ spreads furthest. The difference of the energies $\hbar^2q^2/2m$ is then below the hard-wall value.

The two effects add. For $x=0.8$, strained on AlN and 3 nm wide with hard walls, $\Delta\approx-158+61+153=56$ meV. This is nearly the value found for the strained layer with $x=0.5$, so the zone-centre model again gives $\rho\approx-0.8$. Two limits keep this from being a prediction for a real well. First, the sum over in-plane $\mathbf k$ does not restore rotational symmetry in a well. With the masses above and several subbands included, it gives only $\rho\approx-0.2$ at 300 K for the same hard walls. Second, real walls are not hard. With walls 0.15 eV high for all three orbitals, an illustrative value for AlN barriers, the confinement shift at 3 nm falls from 153 to 47 meV. Then $\Delta\approx-50$ meV, and $Z$ stays on top. Equal walls are a simplification: $\Delta$ is $-200$ meV in AlN and $-97$ meV in the strained well, so the wall for $X,Y$ is about 0.10 eV higher than the wall for $Z$. With walls of 0.15 eV for $Z$ and 0.25 eV for $X,Y$ the shift is 46 meV, with 0.10 and 0.20 eV it is 36 meV, and $Z$ stays on top in both cases.

\section{The model beside real layers}

The parameters are typical in size, but published values of $\Delta$ for AlN differ by tens of meV. Near the band edge, AlN is observed to emit mainly with $\mathbf E\parallel c$, and GaN at low temperature mainly with $\mathbf E\perp c$, as the signs here require. A diode whose wells are a few nanometres wide and strained to AlN breaks the assumption of a thick relaxed layer. For $x=0.8$ strain alone lowers the zone-centre $\rho$ from 0.99 to 0.95. How much further confinement moves it depends on the well width, the wall height and the in-plane motion of the holes. If the squared dipole element for $\mathbf E\parallel c$ is 0.9 of the in-plane one, the relaxed switch at 300 K moves only from $x=0.05$ to 0.06. Boltzmann statistics require hole densities well below the effective density of states, $6\times10^{19}$ cm$^{-3}$ at $x=0.8$; denser holes would fill more of the lower levels. The sum over $\mathbf k$ also assumes non-degenerate electrons, and for mass 0.30 their effective density of states is only $4\times10^{18}$ cm$^{-3}$ at 300 K. Denser electrons give more weight to larger $\mathbf k$, where the orbitals are more mixed. Alloy disorder, bowing of $\Delta(x)$, excitonic exchange and internal electric fields are left out.

\section{Back to the escaping light}

A dipole does not radiate along its own axis. Measured from $c$, a dipole along $c$ has the normalised pattern $(3/8\pi)\sin^2\theta$. With $u=\cos\theta_c$ at the critical angle $\theta_c$, the fraction inside one escape cone is
\begin{equation}
f_z=\frac34\int_0^{\theta_c}\sin^3\theta\,d\theta
=\frac34\left(\frac23-u+\frac{u^3}{3}\right).
\end{equation}
For an in-plane dipole the pattern $(3/8\pi)(1-\sin^2\theta\cos^2\phi)$ averages over azimuth to $(3/16\pi)(1+\cos^2\theta)$, so
\begin{equation}
f_{xy}=\frac38\int_0^{\theta_c}(1+\cos^2\theta)\sin\theta\,d\theta
=\frac38\left[(1-u)+\frac{1-u^3}{3}\right].
\end{equation}
For small $\theta_c$ these tend to $3\theta_c^4/16$ and $3\theta_c^2/8$: the dipole along $c$ loses two further powers of the angle. An index of 2.4 gives $\theta_c=24.6^\circ$, $f_z=0.60\,\%$ and $f_{xy}=6.52\,\%$.

The share of the power from dipoles along $c$ is $\bar w$. With the index held fixed and $T=300$ K, the relaxed layer with $x=0.8$ emits
\begin{equation}
0.992\times0.60\,\%+0.008\times6.52\,\%\approx0.65\,\%
\end{equation}
through the surface, against 5.0\,\% at the GaN end. That GaN value is closer to the 4.5\,\% of a randomly oriented dipole, $(f_z+2f_{xy})/3$, than to the 6.5\,\% of a purely in-plane one. For a thick relaxed layer the dipole along $c$ is thus the right choice at $x=0.8$. For a strained layer too thick for confinement to matter, the sign of the total $\Delta$ must be found first. For a narrow well that sign settles only the state at the zone centre; the emission at room temperature also requires the sum over in-plane $\mathbf k$, with walls of realistic height. The numerical output lists the main values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Crystal field, GaN end: 10 meV; AlN end: -200 meV
Spin-orbit splitting: 20 meV
Thermal energy at 300 K: 25.85 meV
x | delta, G9, G7+, G7- (meV) | top-state w | mean w, rho at 300 K
0.0 | 10.0, 16.67, 11.24, -7.91 | 0.0000 | 0.2556, -0.186
0.2 | -32.0, -25.33, 2.18, -40.84 | 0.9494 | 0.6250, 0.538
0.5 | -95.0, -88.33, 0.87, -102.53 | 0.9916 | 0.9445, 0.943
0.8 | -158.0, -151.33, 0.54, -165.20 | 0.9968 | 0.9923, 0.992
1.0 | -200.0, -193.33, 0.43, -207.10 | 0.9979 | 0.9971, 0.997
Z weight of upper G7 at delta = 0: 0.6667
rho of that state alone: 0.600
Z weight of upper G7 at GaN end: 0.4130
rho, GaN end at 10 K: -0.997
Main case x = 0.8: a = -82.33 meV, R = 82.87 meV
Main case: G7+ above G9 by 151.9 meV
Main case: I_par/I_perp at 300 K = 259
Switch composition, relaxed: x = 0.048
Masses (m0): light 0.25, heavy 3.0, electron 0.3
rho with all k at 300 K: GaN end -0.177, main 0.987
Change of main rho on doubling k mesh: 0.0e+00
Axial ratio c/a: GaN 1.626, AlN 1.600
Shift of delta from c/a alone: -129 meV of -210 meV
D3 = 8.0 eV, D4 = -4.0 eV, C13/C33 = 0.25
Lattice constant a: GaN 0.319 nm, AlN 0.311 nm
Strained on AlN, x = 0.5: eps_xx -1.27 %, shift 152 meV, delta 57 meV, rho -0.788
Strained on AlN, x = 0.8: eps_xx -0.51 %, shift 61 meV, delta -97 meV, rho 0.946
Switch composition, strained on AlN: x = 0.612
Hard-wall well 3 nm: shift of delta +153 meV
Hard-wall width that cancels delta at x = 0.8: 2.95 nm
Switch at 300 K if squared dipole ratio is 0.9: x = 0.061
Effective valence density of states, main case: 5.85e+19 cm^-3
Refractive index 2.4; critical angle 24.6 deg
Escape through c face: dipole along c 0.60 %, in plane 6.52 %
Escape at 300 K: GaN end 5.01 %, main 0.65 %
\end{verbatim}
